# Singlet–doublon anticrossing in a biased two-electron Hubbard dimer

## Question

I am working on a two-site model of a correlated-oxide switch. Two electrons sit on two sites with one orbital each, and

$$
H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow}+\frac{\varepsilon}{2}(n_1-n_2),
$$

with $t,U>0$. The bias energy $\varepsilon\ge 0$ lowers site 2 relative to site 1. The exercise asks me to diagonalize this and show that, for weak hopping, the singlet and the doubly occupied state anticross near $\varepsilon=U$ with splitting $2\sqrt2\,t$.

I expected $2t$, because one electron on two level sites has energies $\pm t$. The full spectrum also has a level running straight through the gap, so the first excitation at the anticrossing is smaller than either value. Where does the $\sqrt2$ come from, which gap is meant, and how weak must the hopping be? Could a voltage on a real oxide such as VO$_2$ reach this point?

## Answer

The gap in question separates two singlets. The level inside it is a triplet, which hopping cannot couple to a doublon when each site has only one orbital. The $\sqrt2$ appears once the hopping acts on properly antisymmetrized states.

### The six states

Two electrons in four spin-orbitals give six states. Two have parallel spins on different sites; the Pauli principle forbids either electron to hop, so both have $E=0$. The other four are built from

$$
|D_2\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle,\qquad
|D_1\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,
$$

$$
|S\rangle,|T_0\rangle=\frac{1}{\sqrt2}\left(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}\mp c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}\right)|0\rangle ,
$$

with the minus sign for the singlet $S$.

Let the hopping term $H_t$ act on $D_2$. Moving the up electron to site 1 gives $c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle$. To move the down electron, $c_{2\downarrow}$ must first pass $c^\dagger_{2\uparrow}$, which costs a sign:

$$
c^\dagger_{1\downarrow}c_{2\downarrow}c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle=-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle .
$$

The sum of the two results is $\sqrt2\,|S\rangle$, so

$$
H_t|D_2\rangle=-\sqrt2\,t\,|S\rangle .
$$

For $D_1$, the up electron's move gives $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle=-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle$. The down electron's move gives $-c^\dagger_{2\downarrow}c^\dagger_{1\uparrow}|0\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle$. The sum is again $\sqrt2\,|S\rangle$.

Either electron can therefore hop, and the two paths add in the singlet: $2\times t/\sqrt2=\sqrt2\,t$. Neither doublon has any matrix element to $T_0$, so $T_0$ also stays at $E=0$.

The bias term contributes $-\varepsilon$ to $D_2$, $+\varepsilon$ to $D_1$ and zero to $S$. In the order $(S,D_2,D_1)$,

$$
H_{\rm singlet}=\begin{pmatrix}
0&-\sqrt2t&-\sqrt2t\\
-\sqrt2t&U-\varepsilon&0\\
-\sqrt2t&0&U+\varepsilon
\end{pmatrix}.
$$

### Diagonalization

Write the eigenvector as $(s_0,d_2,d_1)$. The last two rows give

$$
(E-U+\varepsilon)d_2=-\sqrt2t\,s_0,\qquad (E-U-\varepsilon)d_1=-\sqrt2t\,s_0 .
$$

Inserting these into the first row, $Es_0=-\sqrt2t(d_2+d_1)$, gives

$$
E=\frac{2t^2}{E-U+\varepsilon}+\frac{2t^2}{E-U-\varepsilon}. \tag{1}
$$

Clearing the denominators yields the characteristic equation

$$
E\left[(E-U)^2-\varepsilon^2\right]=4t^2(E-U). \tag{2}
$$

To solve it, set $E=y+2U/3$, which removes the quadratic term:

$$
y^3-Py+q=0,\quad P=\frac{U^2}{3}+\varepsilon^2+4t^2,\quad q=\frac{2U^3}{27}+\frac{U(4t^2-2\varepsilon^2)}{3}.
$$

Next put $y=2\sqrt{P/3}\cos\theta$. Since $4\cos^3\theta-3\cos\theta=\cos3\theta$, the cubic becomes

$$
\cos3\theta=-\frac q2\left(\frac3P\right)^{3/2}.
$$

The matrix is real and symmetric, so all three roots are real. Let $3\phi$ be the arccosine of the right-hand side, between $0$ and $\pi$. The levels are

$$
E_k=\frac{2U}{3}+2\sqrt{\frac P3}\cos\left(\phi-\frac{2\pi k}{3}\right),\qquad k=0,1,2,
$$

in descending order, because $0\le\phi\le\pi/3$. The gap between the lower two is

$$
G=E_1-E_2=2\sqrt{\frac P3}\left[-2\sin(\phi-\pi)\sin\frac{\pi}{3}\right]=2\sqrt P\,\sin\phi .
$$

This holds for any $t/U$. The weak-hopping result is easier to extract from (1).

### The anticrossing for $t\ll U$

Let $\delta=\varepsilon-U$. The first denominator in (1) is $E+\delta$, which is small near the crossing. The second is $E-2U-\delta$, which is large, so it can be expanded:

$$
\frac{2t^2}{E-2U-\delta}=-\frac{t^2}{U}\left[1+\frac{E-\delta}{2U}+\frac{(E-\delta)^2}{4U^2}+\dots\right].
$$

Near the crossing $E$ is of order $t$ and $\delta$ of order $t^2/U$. Keep the constant and the term linear in $E$. With

$$
s=\frac{t^2}{U},\qquad a=1+\frac{t^2}{2U^2},
$$

equation (1) becomes $(aE+s)(E+\delta)=2t^2$, or

$$
aE^2+(a\delta+s)E+s\delta-2t^2=0 .
$$

Its discriminant is $(a\delta+s)^2-4as\delta+8at^2=(a\delta-s)^2+8at^2$. The difference of the roots is therefore

$$
G=\frac{\sqrt{(a\delta-s)^2+8at^2}}{a}. \tag{3}
$$

The square vanishes at $\delta=s/a$, which gives

$$
\boxed{G_{\min}=\frac{2\sqrt2\,t}{\sqrt a}\simeq2\sqrt2\,t\left(1-\frac{t^2}{4U^2}\right),\qquad \varepsilon^*\simeq U+\frac{t^2}{U}}
$$

The dropped terms do not spoil this correction. The largest are of order $t^4/U^3$, and to that order they are the same on both branches, since $E^2\simeq2t^2$ on each. Together with smaller dropped terms they move the crossing slightly: for small $t/U$ the exact minimum lies about $3.5\,t^4/U^3$ below $U+t^2/U$. They change the minimum gap only at relative order $(t/U)^4$.

Direct diagonalization gives $G_{\min}/(2\sqrt2t)=0.990673$ at $t/U=0.20$ and $0.997546$ at $0.10$. The corrected formula gives $0.9900$ and $0.9975$. The remaining difference falls by a factor of about 15 when $t/U$ is halved, close to the 16 expected of a fourth-order term.

If you sit at $\varepsilon=U$ instead of at the minimum, set $\delta=0$ in (3):

$$
G(U)\simeq2\sqrt2t\left(1-\frac{t^2}{4U^2}+\frac{t^2}{16U^2}\right)=2\sqrt2t\left(1-\frac{3t^2}{16U^2}\right).
$$

### What changes at the crossing, and the level in the middle

To leading order the problem is a two-level one. The level $S$ has been pushed to $-t^2/U$ by the distant $D_1$, $D_2$ lies at $-\delta$, and their coupling is $-\sqrt2t$. With $x=\varepsilon-U-t^2/U$, the energy of $S$ minus that of $D_2$, the gap is $\sqrt{x^2+8t^2}$. The ground-state weight of $D_2$ is

$$
w_{D_2}=\frac12\left(1+\frac{x}{\sqrt{x^2+8t^2}}\right).
$$

It rises from 0.1 to 0.9 over a bias range of about $7.5\,t$, since $w_{D_2}=0.9$ requires $x=\tfrac43\cdot2\sqrt2\,t\simeq3.8\,t$. This part of the rise moves about 0.8 of an electron from site 1 to site 2; the full rise from 0 to 1 moves one.

At the minimum the branches lie at $-t^2/U\pm\sqrt2t$, with the triplets between them at zero. The lowest excitation is thus about $\sqrt2t$, a spin excitation. The splitting $2\sqrt2t$ is the relevant one as long as spin is conserved.

### Two limits away from the crossing

At $\varepsilon=0$, equation (2) factorizes into $E=U$ and $E(E-U)=4t^2$. The ground singlet lies below the triplets by

$$
\frac{\sqrt{U^2+16t^2}-U}{2}\simeq\frac{4t^2}{U}\quad(t\ll U),
$$

the usual antiferromagnetic exchange energy.

At $U=0$, equation (2) gives $E=0,\pm\sqrt{\varepsilon^2+4t^2}$. The smallest singlet gap is then $2t$, at zero bias. The factor $2\sqrt2$ needs a $U$ large enough to keep $D_1$ away while $S$ and $D_2$ meet.

### Numbers for a VO$_2$-like pair

Take rough values for a vanadium pair in insulating VO$_2$: $U=4$ eV, $t=0.7$ eV and separation $d=0.26$ nm. Then $t/U=0.175$ and $t^2/U^2=0.0306$, so

$$
2\sqrt2\,t=1.980\ \text{eV},\qquad
1.980\left(1-\frac{0.0306}{4}\right)=1.965\ \text{eV}.
$$

Exact diagonalization gives 1.966 eV, so the leading formula is 0.73 % too high relative to the exact value. The crossing estimate is $4+0.49/4=4.12$ eV, against an exact 4.11 eV. There the lower two singlets lie at $-1.10$ and $+0.87$ eV, and the ground state has weights 0.496 on $S$, 0.498 on $D_2$ and 0.006 on $D_1$.

If the bias comes from a uniform field $F$ across the pair, $\varepsilon=eFd$, and

$$
F^*=\frac{4.11\ \text{V}}{0.26\times10^{-7}\ \text{cm}}\approx158\ \text{MV/cm}.
$$

Against an assumed breakdown scale of 1 MV/cm, this is out of reach by two orders of magnitude. At 1 MV/cm the bias is 0.026 eV, and the model's charge imbalance $\langle n_2-n_1\rangle$ is about 0.002 electrons.

### What the model leaves out

**Repulsion between the sites.** A term $Vn_1n_2$ adds $V$ to $S$ and nothing to the doublons. The singlet matrix is then the old one with $U\to U-V$, plus a constant $V$. A point-charge estimate with assumed relative permittivity 10 gives $V=0.55$ eV. At fixed $t$ and $U$ the crossing moves to 3.57 eV, while the splitting barely changes, to 1.96 eV.

**A second vanadium orbital.** This is more serious. Take a Hund exchange $J=0.7$ eV and place the second orbital $\Delta=0.4$ eV higher. For a rotationally invariant interaction, two electrons with parallel spins in different orbitals of one site cost

$$
U-3J+\Delta=4-2.1+0.4=2.3\ \text{eV},
$$

well below $U$. Let only the first orbital hop. If the triplet's own hopping is ignored, this doublon drops below the ground singlet at a bias of 3.08 eV, which is the takeover value in the output. In fact its first-orbital electron can hop to site 1. That mixes the doublon with a triplet that has one electron on each site, and lowers it further. The value 3.08 eV is therefore an upper bound: with this hopping included, a triplet becomes the ground state at about 2.45 eV, well before the singlet anticrossing is reached.

Pair exchange also mixes the two singlet doublons, with both electrons in the first or both in the second orbital. Their energies become $U+\Delta\mp\sqrt{\Delta^2+J^2}$, or 3.59 and 5.21 eV at zero bias. Among the singlets that mix with $S$, the minimum splitting of the lowest two drops to 1.60 eV, about 19 % below the one-orbital value. This minimum lies at 4.07 eV, not near 3.59 eV, and it is shallow: above 3.6 eV the splitting stays between 1.60 and about 1.73 eV and tends to the 1.61 eV spacing of the two doublons at large bias. Singlets with one electron in each orbital, and the singlet with both electrons in the second orbital on different sites, do not mix with these and are not counted; two of them lie inside this gap. The two doublons are only 1.6 eV apart, which is not large compared with the hopping, so an isolated two-level crossing is a poor description.

**Temperature.** At 300 K, $k_BT=0.026$ eV, far below the 1.10 eV from the ground singlet to the triplets at the one-orbital crossing. Thermal occupation is a minor matter there.

Real VO$_2$ also has hopping between pairs, oxygen orbitals and a lattice that changes structure at its metal–insulator transition. None of these is included or sized here. The result describes how charge transfer and spin enter a correlated pair; it does not show that VO$_2$ devices switch by this anticrossing, and the field estimate argues against driving it directly with a voltage. The remaining values are in the numerical output below.

## Computed results

```
WEAK-HOPPING LIMIT
t/U = 0.20: min gap/(2 sqrt2 t) = 0.990673
t/U = 0.10: min gap/(2 sqrt2 t) = 0.997546
t/U = 0.05: min gap/(2 sqrt2 t) = 0.999378
t/U = 0.02: min gap/(2 sqrt2 t) = 0.999900
Gap coefficient of (t/U)^2 = -0.2498
Crossing shift/(t^2/U) = 0.9986
Mean branch energy/(t^2/U) = -0.9992
Gap coefficient at bias U = -0.1875
EXAMPLE: ROUGH VO2-LIKE PAIR
Repulsion U = 4.00 eV
Hopping t = 0.70 eV
t/U = 0.175
Site separation = 0.26 nm
One-electron splitting, zero bias = 1.400 eV
Leading singlet splitting = 1.9799 eV
Corrected singlet splitting = 1.9647 eV
Exact minimum splitting = 1.9655 eV
Leading error = 0.73 %
Estimated crossing bias = 4.1225 eV
Exact crossing bias = 4.1106 eV
Lower singlet at crossing = -1.0985 eV
Middle singlet at crossing = 0.8671 eV
Upper singlet at crossing = 8.2314 eV
Ground weights S, D2, D1 = 0.4961, 0.4982, 0.0057
Zero-bias singlet-triplet gap = 0.4413 eV
LIMITS OF THE MODEL
Field needed for crossing = 158.1 MV/cm
Rough breakdown scale = 1.0 MV/cm
Needed/breakdown field = 158
Bias at breakdown scale = 0.0260 eV
Imbalance n2-n1 at that bias = 0.00212 electrons
Temperature = 300 K
Thermal energy = 0.0259 eV
Assumed relative permittivity = 10.0
Intersite repulsion V = 0.554 eV
Crossing bias with V = 3.570 eV
Minimum splitting with V = 1.961 eV
Hund exchange J = 0.70 eV
Crystal-field energy = 0.40 eV
Triplet doublon, no bias = 2.300 eV
Lower pair doublon, no bias = 3.594 eV
Triplet doublon takes over at = 3.077 eV
Two-orbital singlet crossing = 4.068 eV
Two-orbital singlet splitting = 1.599 eV
```
